**Proton levels at an octahedral site: convergence and symmetry**

The program computes the levels of a proton in a clamped fcc metal with a sine discrete-variable basis on a trigonometrically interpolated model potential. Here $M$ is the number of table points per axis, $N$ the number of grid points per axis, $L$ the box length and $h=L/(N+1)$ the spacing. It asserts that the closed-form kinetic matrix equals its defining sum, that the parity blocks reproduce the unreduced spectrum, and that a harmonic well gives its known levels. It also asserts agreement with a Galerkin calculation using the uninterpolated potential and, within looser tolerances, with a plane-wave crystal calculation. Further assertions cover convergence in $M$, $L$ and $h$. The output gives a first excitation of 0.0668 eV for hydrogen and 0.0457 eV for deuterium. A coarse cubic grid keeps the triplet degenerate although its energy is wrong by 0.017 eV, whereas unequal axes expose errors of this kind as a splitting. The last lines give rough sizes for lattice relaxation, recoil and thermal effects; relaxation of the neighbours is the largest correction to the excitation among those estimated, about −2 meV for this model potential. The printed differences between Γ and X are mostly plane-wave cutoff error, so they do not resolve the tunnelling.

## Program and output

```python
"""Levels of a proton at the octahedral site of an fcc metal.

Result under test: a sine discrete-variable basis (DVR) on a trigonometrically
interpolated potential gives the localized levels once table, box and spacing
are converged; degeneracy tests convergence only if the axes are unequal.
Symbols: a lattice parameter, A and s height and width of the Gaussian
metal-proton repulsion, M table points per axis, N DVR points per axis,
L box length, h = L/(N+1) spacing, kin = hbar^2/(2 m).
Energies in eV, lengths in angstrom; zero of energy = potential at the site.
Parity strings: 'e' even, 'o' odd along x, y, z.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh

a, A, s = 3.9, 16.0, 0.5
to_kin = sc.hbar**2 / 2 / sc.e * 1e20
kin_H = to_kin / sc.m_p
kin_D = to_kin / sc.physical_constants['deuteron mass'][0]


def gauss(x, c):
    return np.exp(-(x - c)**2 / (2 * s * s))


def outer3(f, g, q):
    return f[:, None, None] * g[None, :, None] * q[None, None, :]


def raw(x, y, z):
    """Sum over metal atoms at (a/2)(i,j,k), i+j+k odd, on a tensor grid."""
    i = np.arange(-10, 11)
    sign = np.where(i % 2 == 0, 1.0, -1.0)
    tables = [gauss(np.asarray(t)[:, None], a / 2 * i) for t in (x, y, z)]
    plain = outer3(*[t.sum(1) for t in tables])
    alternating = outer3(*[t @ sign for t in tables])
    return A * (plain - alternating) / 2


V_site = raw([0.0], [0.0], [0.0])[0, 0, 0]


def source(x, y, z, u=0.0):
    """Model potential; u moves the six nearest metal atoms outward."""
    V = raw(x, y, z) - V_site
    if u != 0.0:
        for axis, sg in itertools.product(range(3), (1, -1)):
            for d, weight in ((a / 2 + u, 1), (a / 2, -1)):
                c = [0.0, 0.0, 0.0]
                c[axis] = sg * d
                V = V + weight * A * outer3(gauss(x, c[0]), gauss(y, c[1]),
                                            gauss(z, c[2]))
    return V


def point(r):
    return source([r[0]], [r[1]], [r[2]])[0, 0, 0]


def make_interpolant(M):
    p = np.arange(M)
    table = source(p * a / M, p * a / M, p * a / M)

    def cardinal(x):
        th = 2 * np.pi * (np.asarray(x)[:, None] / a - p / M)
        C = 1 + np.cos(M * th / 2)
        for q in range(1, M // 2):
            C = C + 2 * np.cos(q * th)
        return C / M

    def V(x, y, z):
        W = np.tensordot(cardinal(x), table, (1, 0))
        W = np.tensordot(W, cardinal(y), (1, 1))
        return np.tensordot(W, cardinal(z), (1, 1))
    return V


def distinct_points(M):
    g = np.array(list(itertools.product(range(M), repeat=3)))
    best = np.full(len(g), M**3)
    half = M // 2
    shifts = [(0, 0, 0), (half, half, 0), (half, 0, half), (0, half, half)]
    for perm in itertools.permutations(range(3)):
        for sg in itertools.product((1, -1), repeat=3):
            for t in shifts:
                q = (g[:, perm] * np.array(sg) + np.array(t)) % M
                best = np.minimum(best, (q[:, 0] * M + q[:, 1]) * M + q[:, 2])
    return len(np.unique(best))


def kinetic(N, L, kin):
    j = np.arange(1, N + 1)
    d, t = j[:, None] - j[None, :], j[:, None] + j[None, :]
    w = np.pi / (2 * (N + 1))
    safe = np.where(d == 0, 1, d)
    first = np.where(d == 0, (2 * (N + 1)**2 + 1) / 3,
                     1 / np.sin(w * safe)**2)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    return kin * np.pi**2 / (2 * L * L) * sign * (first - 1 / np.sin(w * t)**2)


def sum3(T):
    I = [np.eye(len(t)) for t in T]
    return (np.kron(np.kron(T[0], I[1]), I[2])
            + np.kron(np.kron(I[0], T[1]), I[2])
            + np.kron(np.kron(I[0], I[1]), T[2]))


def block(N, L, parity, kin, V, count=1):
    """Lowest levels of one parity block; N even, box centred on the site."""
    N = (N,) * 3 if np.isscalar(N) else N
    L = (L,) * 3 if np.isscalar(L) else L
    T, x = [], []
    for n_ax, l_ax, par in zip(N, L, parity):
        n = n_ax // 2
        t = kinetic(n_ax, l_ax, kin)
        T.append(t[n:, n:] + (1 if par == 'e' else -1) * t[n:, :n][:, ::-1])
        x.append((np.arange(n) + 0.5) * l_ax / (n_ax + 1))
    H = sum3(T)
    H[np.diag_indices_from(H)] += V(*x).ravel()
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


def three(N, L, kin, V):
    """Ground A1g, first T1u, first T2g energies on a cubic grid."""
    return np.array([block(N, L, p, kin, V)[0] for p in ('eee', 'oee', 'ooe')])


ALL = [''.join(p) for p in itertools.product('eo', repeat=3)]

# ---- potential: lattice sum, stationary points, curvature
r_test = np.array([0.3, 0.5, -0.2])
direct = sum(A * np.exp(-np.sum((r_test - a / 2 * np.array(v))**2) / (2*s*s))
             for v in itertools.product(range(-7, 8), repeat=3)
             if sum(v) % 2 == 1)
assert abs(direct - V_site - point(r_test)) < 1e-10
diag = np.ones(3)
ts = np.linspace(0, a / 4, 2001)
path = np.array([point(t * diag) for t in ts])
t_sad, V_sad, V_tet = ts[path.argmax()], path.max(), path[-1]
d = 0.01
side = np.array([1, -1, 0]) / np.sqrt(2)
assert V_tet > 0 and 0 < path.argmax() < 2000
assert point(t_sad*diag + d*side) + point(t_sad*diag - d*side) > 2 * V_sad
curv = (point([d, 0, 0]) + point([-d, 0, 0])) / d**2
d2 = d / 2
curv = (4 * (point([d2, 0, 0]) + point([-d2, 0, 0])) / d2**2 - curv) / 3
hw = np.sqrt(2 * kin_H * curv)

# ---- kinetic matrix from its defining sum
N0, L0 = 11, 2.3
n = np.arange(1, N0 + 1)
U = np.sqrt(2 / (N0 + 1)) * np.sin(np.pi * np.outer(n, n) / (N0 + 1))
T_sum = U @ np.diag(kin_H * (n * np.pi / L0)**2) @ U
assert np.allclose(T_sum, kinetic(N0, L0, kin_H), atol=1e-11)

h = 0.14
N = 18
L = (N + 1) * h
V16 = make_interpolant(16)

# ---- parity blocks against the unreduced matrix
x8 = (np.arange(1, 9) - 4.5) * 1.8 / 9
H8 = sum3([kinetic(8, 1.8, kin_H)] * 3) + np.diag(V16(x8, x8, x8).ravel())
full = eigh(H8, eigvals_only=True)[:10]
parts = np.sort(np.concatenate([block(8, 1.8, p, kin_H, V16, 10)
                                for p in ALL]))[:10]
assert np.allclose(full, parts, atol=1e-9)


# ---- harmonic well: known levels with degeneracies 1, 3, 6
def harmonic(x, y, z):
    return curv / 2 * (x[:, None, None]**2 + y[None, :, None]**2
                       + z[None, None, :]**2)


ho = np.sort(np.concatenate([block(N, L, p, kin_H, harmonic, 4)
                             for p in ALL]))[:10]
assert np.allclose(ho, hw * np.array([1.5] + [2.5]*3 + [3.5]*6), atol=1e-6)

# ---- production levels
lev = {p: block(N, L, p, kin_H, V16, 7) for p in ALL}
E0, E1, E2 = lev['eee'][0], lev['oee'][0], lev['ooe'][0]
even = lev['eee']
pairs = [i for i in range(1, 6) if even[i + 1] - even[i] < 1e-9]
assert pairs, "no doublet found in the even block"
Eg = even[pairs[0]]
A1g2 = even[1] if pairs[0] != 1 else even[3]
assert max(abs(lev[p][0] - E1) for p in ('eoe', 'eeo')) < 1e-9
assert max(abs(lev[p][0] - E2) for p in ('oeo', 'eoo')) < 1e-9


# ---- Galerkin matrix in the same box, potential not interpolated
def galerkin(parity, n_fun=9):
    q, w = np.polynomial.legendre.leggauss(64)
    q, w = q * L / 2, w * L / 2
    k = np.arange(1, n_fun + 1)
    W, T = source(q, q, q), []
    P = []
    for par in parity:
        wave = (2*k - 1 if par == 'e' else 2*k) * np.pi / L
        f = np.cos if par == 'e' else np.sin
        phi = np.sqrt(2 / L) * f(np.outer(wave, q))
        P.append(phi[:, None, :] * phi[None, :, :] * w)
        T.append(np.diag(kin_H * wave**2))
    W = np.tensordot(P[0], W, (2, 0))
    W = np.tensordot(W, P[1], (2, 2))
    W = np.tensordot(W, P[2], (2, 2))
    W = W.transpose(0, 2, 4, 1, 3, 5).reshape(n_fun**3, n_fun**3)
    return eigh(sum3(T) + W, eigvals_only=True, subset_by_index=[0, 0])[0]


gal = np.array([galerkin('eee'), galerkin('oee')])
gal_diff = np.max(np.abs(gal - [E0, E1]))
assert gal_diff < 2e-5


# ---- crystal: plane waves with analytic Fourier coefficients
def crystal(k_red, cutoff, count=4):
    g = 2 * np.pi / a
    m = int(cutoff / g) + 2
    G = np.array([v for v in itertools.product(range(-m, m + 1), repeat=3)
                  if v[0] % 2 == v[1] % 2 == v[2] % 2])
    K2 = g * g * np.sum((G + np.array(k_red))**2, axis=1)
    G, K2 = G[K2 < cutoff**2], K2[K2 < cutoff**2]
    G2 = np.sum(G**2, axis=1)
    dist = G2[:, None] + G2[None, :] - 2 * G @ G.T
    parity = np.where(G[:, 0] % 2 == 0, 1.0, -1.0)
    H = (4 * A / a**3 * (2 * np.pi * s * s)**1.5
         * np.exp(-s * s * g * g * dist / 2) * np.outer(parity, parity))
    H[np.diag_indices_from(H)] += K2 - K2 + kin_H * K2 - V_site
    return eigh(H, eigvals_only=True, subset_by_index=[0, count - 1])


cut = 17.0
gam, xpt, gam_low = (crystal((0, 0, 0), cut), crystal((1, 0, 0), cut),
                     crystal((0, 0, 0), 14.0))
# box and crystal differ by walls, tunnelling and plane-wave cutoff error,
# hence these tolerances
assert abs(gam[0] - E0) < 2e-4
assert abs(gam[1:4].mean() - E1) < 2e-3
both = np.concatenate([gam[1:4], xpt[1:4]])

print(f"hbar^2/2m proton {kin_H:.6f} eV A^2; a {a} A; A {A} eV; s {s} A")
print(f"tetrahedral site {V_tet:.4f} eV; saddle {V_sad:.4f} eV at "
      f"x=y=z={t_sad:.3f} A")
print(f"curvature at site {curv:.4f} eV/A^2; harmonic quantum {hw:.5f} eV")
print(f"production grid N {N}, h {h} A, L {L:.2f} A, full size {N**3}, "
      f"block size {(N//2)**3}")
print(f"A1g ground (zero-point) {E0:.5f} eV; harmonic {1.5*hw:.5f} eV")
for name, E in (("T1u x3", E1), ("T2g x3", E2), ("A1g x1", A1g2),
                ("Eg x2", Eg)):
    print(f"excitation {name}: {E-E0:.5f} eV")
print(f"pi/k_max at the T2g energy {np.pi*np.sqrt(kin_H/E2):.3f} A")
print(f"largest |DVR - Galerkin|, A1g and T1u: {gal_diff:.1e} eV")

# ---- table density
xs = np.linspace(0, 1.3, 24)
ref = source(xs, xs, xs)
errs = []
print("table M, distinct energies, max error where V<0.5 eV, A1g, T1u-A1g (eV)")
for M in (8, 12, 16):
    VM = make_interpolant(M)
    errs.append(np.max(np.abs(VM(xs, xs, xs) - ref)[ref < 0.5]))
    e = three(N, L, kin_H, VM)
    print(f"  {M:2d} {distinct_points(M):4d} {errs[-1]:.1e} {e[0]:.5f} "
          f"{e[1]-e[0]:.5f}")
assert errs[0] > errs[1] > errs[2] and errs[2] < 1e-5

# ---- box at fixed spacing
print("box L (A) at h=0.14 A: A1g, T1u, T2g energies (eV)")
rows = []
for nb in (6, 8, 10, 14, 18, 20):
    rows.append(three(nb, (nb + 1) * h, kin_H, V16))
    print(f"  {(nb+1)*h:.2f} " + " ".join(f"{v:.6f}" for v in rows[-1]))
rows = np.array(rows)
# slack: DVR quadrature error, since DVR energies are not strict bounds
assert np.all(np.diff(rows[:, :2], axis=0) < 1e-5)
assert np.all(np.abs(rows[-1] - rows[-2]) < [1e-4, 5e-4, 2e-3])

# ---- spacing at fixed box
print(f"spacing h (A) at L={L:.2f} A: A1g, T1u, T2g energies (eV)")
rows = []
for nb in (6, 8, 10, 12, 14, 18, 22):
    rows.append(three(nb, L, kin_H, V16))
    print(f"  {L/(nb+1):.3f} " + " ".join(f"{v:.6f}" for v in rows[-1]))
assert np.max(np.abs(rows[-1] - rows[-2])) < 5e-5
coarse_error = rows[0][1] - rows[-1][1]


# ---- degeneracy as a test
def spread(Ns, Ls):
    e = [block(Ns, Ls, p, kin_H, V16)[0] for p in ('oee', 'eoe', 'eeo')]
    return max(e) - min(e)


sp_cubic = spread((6, 6, 6), (L, L, L))
sp_h = spread((6, 8, 10), (L, L, L))
sp_L = spread((6, 8, 10), (7 * h, 9 * h, 11 * h))
sp_fine = spread((16, 18, 20), (17 * 0.15, 19 * 0.14, 21 * 0.13))
assert sp_cubic < 1e-9 < abs(coarse_error)
assert sp_fine < 2e-4 and sp_fine < 0.1 * min(sp_h, sp_L)
print(f"cubic coarse grid N=6: T1u splitting below 1e-9 eV: "
      f"{sp_cubic < 1e-9}; T1u energy error {coarse_error:.5f} eV")
print(f"T1u splitting, unequal spacings N=6,8,10 in L={L:.2f} A: {sp_h:.5f} eV")
print(f"T1u splitting, unequal boxes L=0.98,1.26,1.54 A: {sp_L:.5f} eV")
print(f"T1u splitting, unequal fine axes N=16,18,20, h=0.15,0.14,0.13 A: "
      f"{sp_fine:.1e} eV")

# ---- deuterium
eD = three(N, L, kin_D, V16)
print(f"deuterium: A1g {eD[0]:.5f} eV, T1u-A1g {eD[1]-eD[0]:.5f} eV, "
      f"H/D ratio {(E1-E0)/(eD[1]-eD[0]):.4f} (harmonic "
      f"{np.sqrt(kin_H/kin_D):.4f})")

# ---- sizes of neglected effects
print(f"crystal at Gamma: A1g {gam[0]:.6f}, T1u {gam[1:4].mean():.6f} eV; "
      f"cutoff change {np.max(np.abs(gam-gam_low)):.1e} eV")
print(f"mostly cutoff error, tunnelling not resolved: ground E(X)-E(Gamma) {xpt[0]-gam[0]:.1e} eV; "
      f"T1u spread over Gamma and X {both.max()-both.min():.1e} eV")
M_metal, theta = 106.4, 210.0
spring = (M_metal * sc.atomic_mass * (sc.k * theta / sc.hbar)**2
          / sc.e * 1e-20)


def moved(u):
    return lambda x, y, z: source(x, y, z, u)


du = 0.01
force = -(block(N, L, 'eee', kin_H, moved(du))[0]
          - block(N, L, 'eee', kin_H, moved(-du))[0]) / (2 * du) / 6
u_rel = force / spring
e_rel = three(N, L, kin_H, moved(u_rel))
print(f"rough metal mass {M_metal} u, Einstein temperature {theta:.0f} K: "
      f"spring {spring:.2f} eV/A^2")
print(f"force per neighbour {force:.4f} eV/A, outward shift {u_rel:.4f} A, "
      f"energy gain {3*force**2/spring:.4f} eV")
print(f"T1u-A1g with shifted neighbours {e_rel[1]-e_rel[0]:.5f} eV "
      f"(change {e_rel[1]-e_rel[0]-E1+E0:+.5f} eV)")
kin_recoil = kin_H * (1 + sc.m_p / (M_metal * sc.atomic_mass))
e_rec = three(N, L, kin_recoil, V16)
print(f"recoil, rough one-atom estimate, change of T1u-A1g {e_rec[1]-e_rec[0]-E1+E0:+.5f} eV")
kT = sc.k * 300 / sc.e
boltz = 3 * np.exp(-(E1 - E0) / kT)
print(f"300 K: kT {kT:.5f} eV; T1u/A1g population ratio {boltz:.3f}; "
      f"rough hopping width {(E1-E0)/(2*np.pi)*np.exp(-V_sad/kT):.1e} eV")
print("OK")
```

Output:

```
hbar^2/2m proton 0.002075 eV A^2; a 3.9 A; A 16.0 eV; s 0.5 A
tetrahedral site 0.1655 eV; saddle 0.2544 eV at x=y=z=0.653 A
curvature at site 0.7782 eV/A^2; harmonic quantum 0.05683 eV
production grid N 18, h 0.14 A, L 2.66 A, full size 5832, block size 729
A1g ground (zero-point) 0.09447 eV; harmonic 0.08525 eV
excitation T1u x3: 0.06682 eV
excitation T2g x3: 0.12661 eV
excitation A1g x1: 0.13721 eV
excitation Eg x2: 0.15123 eV
pi/k_max at the T2g energy 0.304 A
largest |DVR - Galerkin|, A1g and T1u: 7.2e-09 eV
table M, distinct energies, max error where V<0.5 eV, A1g, T1u-A1g (eV)
   8   14 5.4e-03 0.09183 0.06628
  12   30 2.1e-06 0.09447 0.06682
  16   55 7.4e-11 0.09447 0.06682
box L (A) at h=0.14 A: A1g, T1u, T2g energies (eV)
  0.98 0.101806 0.182367 0.260356
  1.26 0.094888 0.163013 0.225462
  1.54 0.094474 0.161323 0.221230
  2.10 0.094469 0.161288 0.221080
  2.66 0.094469 0.161288 0.221080
  2.94 0.094469 0.161288 0.221080
spacing h (A) at L=2.66 A: A1g, T1u, T2g energies (eV)
  0.380 0.091714 0.143901 0.195951
  0.296 0.093780 0.161450 0.223861
  0.242 0.094507 0.161612 0.221243
  0.205 0.094468 0.161257 0.221033
  0.177 0.094468 0.161289 0.221083
  0.140 0.094469 0.161288 0.221080
  0.116 0.094469 0.161288 0.221080
cubic coarse grid N=6: T1u splitting below 1e-9 eV: True; T1u energy error -0.01739 eV
T1u splitting, unequal spacings N=6,8,10 in L=2.66 A: 0.01492 eV
T1u splitting, unequal boxes L=0.98,1.26,1.54 A: 0.01194 eV
T1u splitting, unequal fine axes N=16,18,20, h=0.15,0.14,0.13 A: 5.6e-08 eV
deuterium: A1g 0.06520 eV, T1u-A1g 0.04575 eV, H/D ratio 1.4607 (harmonic 1.4139)
crystal at Gamma: A1g 0.094470, T1u 0.161299 eV; cutoff change 2.6e-04 eV
mostly cutoff error, tunnelling not resolved: ground E(X)-E(Gamma) 8.3e-08 eV; T1u spread over Gamma and X 1.7e-06 eV
rough metal mass 106.4 u, Einstein temperature 210 K: spring 8.34 eV/A^2
force per neighbour 0.1062 eV/A, outward shift 0.0127 A, energy gain 0.0041 eV
T1u-A1g with shifted neighbours 0.06465 eV (change -0.00217 eV)
recoil, rough one-atom estimate, change of T1u-A1g +0.00035 eV
300 K: kT 0.02585 eV; T1u/A1g population ratio 0.226; rough hopping width 5.7e-07 eV
OK
```
